**Hard-core Coulomb levels and their threshold quantum defect**

For a Coulomb field outside an impenetrable wall at radius $a$, the levels are $E=-E_Z/(n-\mu_n)^2$, and $\mu_n$ tends to $\mu_0$ with $\tan(\pi\mu_0)=J_{2l+1}(x)/Y_{2l+1}(x)$. Here $x=\sqrt{8a/a_Z}$, $a_Z=4\pi\varepsilon_0\hbar^2/(mZe^2)$, $E_Z=\hbar^2/(2ma_Z^2)$, and $n=l+1,l+2,\dots$ counts the levels for angular momentum $l$. The program finds levels by collocation of the radial Hamiltonian and asserts that defects extrapolated from $n=10$ and $n=20$ agree with $\mu_0$ within $10^{-4}$ for five combinations of core radius and $l$. It compares selected levels with zeros of the Whittaker function. Further assertions cover the zero-energy solutions, the decaying combination and its large-$\nu$ limit, with $\nu=n-\mu_n$, as well as the node rule, the slope of $\mu_0$ and the small-core law. For $Z=1$, $a=50$ pm and $l=0$, the output gives $\mu_0=-0.666515$ and an extrapolated value of $-0.666514$. The energy error from using $\mu_0$ falls from about 0.14 eV at $n=1$ to $4.8\times10^{-7}$ eV at $n=20$.

## Numerical check

```python
"""
Threshold quantum defect of a Coulomb field with a hard core.

Result under test: for V = -Z e^2/(4 pi eps0 r) outside an impenetrable wall
at r = a, the levels are E = -E_Z/(n - mu_n)^2 and for n -> infinity
    mu_n -> mu0,   tan(pi mu0) = J_{2l+1}(x) / Y_{2l+1}(x),
    x = sqrt(8 a / a_Z),   mu_n - mu0 = O(1/nu^2),   nu = n - mu_n.
a_Z = 4 pi eps0 hbar^2/(m Z e^2) is the length unit, E_Z = hbar^2/(2 m a_Z^2).
n = l+1, l+2, ... counts the levels upwards; mu0 is the branch that is
continuous in a and vanishes at a = 0.
In the functions below, lengths are in a_Z and energies in 2 E_Z.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.special import jv, yv, jn_zeros, roots_genlaguerre

mp.mp.dps = 40


def radial_levels(core, l, outer=1800.0, order=150):
    """Effective quantum numbers nu from Chebyshev collocation in sqrt(r)."""
    k = np.arange(order + 1)
    t = np.cos(np.pi * k / order)
    c = np.ones(order + 1)
    c[0] = c[-1] = 2.0
    c = c * (-1.0) ** k
    diff = t[:, None] - t[None, :] + np.eye(order + 1)
    D = np.outer(c, 1 / c) / diff
    D = D - np.diag(D.sum(axis=1))
    s_in, s_out = math.sqrt(core), math.sqrt(outer)
    half = (s_out - s_in) / 2
    s = (s_out + s_in) / 2 + half * t
    d_dr = (D / half) / (2 * s)[:, None]
    r = s ** 2
    H = -0.5 * d_dr @ d_dr + np.diag(l * (l + 1) / (2 * r ** 2) - 1 / r)
    energy = np.linalg.eigvals(H[1:-1, 1:-1])
    energy = np.sort(energy[np.abs(energy.imag) < 1e-9].real)
    energy = energy[energy < 0]
    return 1 / np.sqrt(-2 * energy)


def zeros_below(core, l):
    return int(np.sum(jn_zeros(2 * l + 1, 20) < math.sqrt(8 * core)))


def threshold_defect(core, l):
    """mu0 on the branch continuous from mu0 = 0 at zero core radius."""
    x = math.sqrt(8 * core)
    angle = math.atan(jv(2 * l + 1, x) / yv(2 * l + 1, x))
    return -zeros_below(core, l) - (-angle / math.pi) % 1.0


def phi(lam, rho, nu):
    """Series solution starting as rho^(lam+1)/Gamma(2 lam + 2)."""
    z = 2 * rho / nu
    total = mp.fsum(mp.rf(lam + 1 - nu, k) * mp.rgamma(2 * lam + 2 + k)
                    * z ** k / mp.factorial(k) for k in range(90))
    return rho ** (lam + 1) * mp.exp(-rho / nu) * total


def gamma_ratio(lam, nu):
    return mp.gamma(nu + lam + 1) / (mp.gamma(nu - lam) * nu ** (2 * lam + 1))


def decaying(lam, rho, nu):
    """Claimed decaying combination of the two series solutions."""
    first = (2 ** lam * gamma_ratio(lam, nu) * mp.sin(mp.pi * (nu + lam))
             * phi(lam, rho, nu))
    second = (mp.mpf(2) ** (-lam - 1) * mp.sin(mp.pi * (nu - lam))
              * phi(-lam - 1, rho, nu))
    return (first + second) / mp.sin(2 * mp.pi * lam)


# Threshold solutions satisfy the zero-energy radial equation.
for l in (0, 1, 2):
    for bessel in (mp.besselj, mp.bessely):
        def u(r):
            return mp.sqrt(r) * bessel(2 * l + 1, mp.sqrt(8 * r))
        r0 = mp.mpf("1.7")
        residual = mp.diff(u, r0, 2) + (2 / r0 - l * (l + 1) / r0 ** 2) * u(r0)
        assert abs(residual) < 1e-10

# The combination decays: same radial shape as the Whittaker function W,
# at noninteger order and in the limit of integer order.
tiny = mp.mpf(10) ** -15
for lam in (mp.mpf("0.3"), 1 + tiny, 2 + tiny):
    nu = mp.mpf("3.3")
    near, far = mp.mpf(1), mp.mpf(12)
    shape = decaying(lam, far, nu) / decaying(lam, near, nu)
    whittaker = (mp.whitw(nu, lam + 0.5, 2 * far / nu)
                 / mp.whitw(nu, lam + 0.5, 2 * near / nu))
    assert abs(shape / whittaker - 1) < 1e-10

# At integer l the two series solutions become proportional.
for l in (0, 1, 2):
    nu, rho = mp.mpf("4.3"), mp.mpf("1.9")
    proportional = -2 ** (2 * l + 1) * gamma_ratio(l, nu) * phi(l, rho, nu)
    assert abs(phi(-l - 1, rho, nu) / proportional - 1) < 1e-20

# Large-nu limit of the decaying solution, with an error of order 1/nu^2.
for l in (0, 1):
    errors = []
    for nu in (mp.mpf("40.3"), mp.mpf("80.3")):
        rho = mp.mpf(1)
        x = mp.sqrt(8 * rho)
        limit = (-1) ** l * mp.sqrt(rho / 2) * (
            mp.cos(mp.pi * nu) * mp.besselj(2 * l + 1, x)
            + mp.sin(mp.pi * nu) * mp.bessely(2 * l + 1, x))
        errors.append(abs(decaying(l + tiny, rho, nu) - limit))
    assert errors[0] < 1e-2 and errors[0] / errors[1] > 3.7

# A wall at the node of the 2s state makes nu = 2 the lowest level.
wall_at_node = radial_levels(2.0, 0)
assert abs(wall_at_node[0] - 2) < 1e-6

# First nodes of hydrogenic states tend to the first zero of J_{2l+1}.
for l in (0, 1):
    target = jn_zeros(2 * l + 1, 1)[0] ** 2 / 8
    gaps = []
    for N in (20, 40):
        node = roots_genlaguerre(N - l - 1, 2 * l + 1)[0][0] * N / 2
        gaps.append(abs(node - target))
    assert gaps[1] < 1e-2 and gaps[0] / gaps[1] > 3.5

# Slope of mu0 with x, and its small-core law.
for l in (0, 1, 2):
    x, h = 3.0, 1e-4
    slope = (threshold_defect((x + h) ** 2 / 8, l)
             - threshold_defect((x - h) ** 2 / 8, l)) / (2 * h)
    modulus2 = jv(2 * l + 1, x) ** 2 + yv(2 * l + 1, x) ** 2
    assert abs(slope * math.pi ** 2 * x * modulus2 / -2 - 1) < 1e-5
    small = 1e-4
    law = -(2 * small) ** (2 * l + 1) / (
        math.factorial(2 * l + 1) * math.factorial(2 * l))
    assert abs(threshold_defect(small, l) / law - 1) < 0.01

# Worked example: Z = 1, core radius 50 pm, infinitely heavy nucleus.
Z = 1
core_m = 50e-12
coulomb = Z * const.e ** 2 / (4 * math.pi * const.epsilon_0)
a_Z = const.hbar ** 2 / (const.m_e * coulomb)
E_Z = const.hbar ** 2 / (2 * const.m_e * a_Z ** 2) / const.e
core = core_m / a_Z

# Exact levels against the threshold defect, including later branches.
levels = {}
summary = {}
for radius, l in ((core, 0), (core, 1), (core, 2), (5.0, 0), (5.0, 1)):
    nu = radial_levels(radius, l)
    mu0 = threshold_defect(radius, l)
    nu10, nu20 = nu[10 - l - 1], nu[20 - l - 1]
    mu10, mu20 = 10 - nu10, 20 - nu20
    extrapolated = ((mu20 * nu20 ** 2 - mu10 * nu10 ** 2)
                    / (nu20 ** 2 - nu10 ** 2))
    scaled10 = (mu10 - mu0) * nu10 ** 2
    scaled20 = (mu20 - mu0) * nu20 ** 2
    assert abs(extrapolated - mu0) < 1e-4
    assert abs(scaled10 - scaled20) < 0.1 * abs(scaled20)
    levels[radius, l] = nu
    summary[radius, l] = (mu0, extrapolated, scaled10, scaled20)

# Levels rise when the core grows.
assert np.all(levels[core, 0][:20] < wall_at_node[:20])
assert np.all(wall_at_node[:20] < levels[5.0, 0][:20])

# Collocation levels agree with zeros of the Whittaker function at the wall.
mp.mp.dps = 25
for l in (0, 2):
    for n in (10, 20):
        start = mp.mpf(float(levels[core, l][n - l - 1]))
        root = mp.findroot(
            lambda v: mp.whitw(v, l + 0.5, 2 * core / v) / mp.gamma(v + 0.5),
            (start, start + mp.mpf("0.001")))
        assert abs(root - start) < 1e-5

print(f"nuclear charge number Z = {Z}")
print(f"core radius a = {core_m * 1e12:.3f} pm")
print(f"length unit a_Z = {a_Z * 1e12:.5f} pm")
print(f"energy unit E_Z = {E_Z:.6f} eV")
print(f"a/a_Z = {core:.6f} (no unit)")
print(f"x = sqrt(8a/a_Z) = {math.sqrt(8 * core):.6f} (no unit)")
print(f"2s node at 2 a_Z: lowest nu = {wall_at_node[0]:.6f} (no unit)")
for l in (0, 1, 2):
    x = math.sqrt(8 * core)
    J, Y = jv(2 * l + 1, x), yv(2 * l + 1, x)
    mu0, extrapolated, scaled10, scaled20 = summary[core, l]
    law = -(2 * core) ** (2 * l + 1) / (
        math.factorial(2 * l + 1) * math.factorial(2 * l))
    print(f"l={l}: J={J:.6f}, Y={Y:.6f}, J/Y={J / Y:.6f} (no unit)")
    print(f"  principal arctan(J/Y)/pi = {math.atan(J / Y) / math.pi:.6f}")
    print(f"  zeros of J below x = {zeros_below(core, l)}, mu0 = {mu0:.6f}")
    print(f"  mu extrapolated from n=10,20 = {extrapolated:.6f}")
    print(f"  small-core estimate of mu0 = {law:.6f}")
    print(f"  nu^2(mu_n-mu0): n=10 {scaled10:.5f}, n=20 {scaled20:.5f}")
    for n in (l + 1, 5, 10, 20):
        nu = levels[core, l][n - l - 1]
        exact = -E_Z / nu ** 2
        model = -E_Z / (n - mu0) ** 2
        print(f"  n={n}: mu_n={n - nu:.6f}, E exact={exact:.7f} eV,"
              f" from mu0={model:.7f} eV, diff={model - exact:.1e} eV")
for l in (0, 1):
    mu0, extrapolated, _, _ = summary[5.0, l]
    print(f"a=5 a_Z, l={l}: zeros of J below x = {zeros_below(5.0, l)},"
          f" mu0={mu0:.5f}, extrapolated={extrapolated:.5f}")
print("finished without a failed check")
```

Running it gives:

```
nuclear charge number Z = 1
core radius a = 50.000 pm
length unit a_Z = 52.91772 pm
energy unit E_Z = 13.605693 eV
a/a_Z = 0.944863 (no unit)
x = sqrt(8a/a_Z) = 2.749346 (no unit)
2s node at 2 a_Z: lowest nu = 2.000000 (no unit)
l=0: J=0.426181, Y=0.245784, J/Y=1.733964 (no unit)
  principal arctan(J/Y)/pi = 0.333485
  zeros of J below x = 0, mu0 = -0.666515
  mu extrapolated from n=10,20 = -0.666514
  small-core estimate of mu0 = -1.889726
  nu^2(mu_n-mu0): n=10 0.06590, n=20 0.06592
  n=1: mu_n=-0.642393, E exact=-5.0438998 eV, from mu0=-4.8989439 eV, diff=1.4e-01 eV
  n=5: mu_n=-0.664462, E exact=-0.4240366 eV, from mu0=-0.4237295 eV, diff=3.1e-04 eV
  n=10: mu_n=-0.665935, E exact=-0.1195977 eV, from mu0=-0.1195847 eV, diff=1.3e-05 eV
  n=20: mu_n=-0.666360, E exact=-0.0318561 eV, from mu0=-0.0318556 eV, diff=4.8e-07 eV
l=1: J=0.263272, Y=-0.638641, J/Y=-0.412238 (no unit)
  principal arctan(J/Y)/pi = -0.124463
  zeros of J below x = 0, mu0 = -0.124463
  mu extrapolated from n=10,20 = -0.124463
  small-core estimate of mu0 = -0.562361
  nu^2(mu_n-mu0): n=10 0.10439, n=20 0.10426
  n=2: mu_n=-0.099900, E exact=-3.0854845 eV, from mu0=-3.0145491 eV, diff=7.1e-02 eV
  n=5: mu_n=-0.120463, E exact=-0.5189222 eV, from mu0=-0.5181124 eV, diff=8.1e-04 eV
  n=10: mu_n=-0.123444, E exact=-0.1327590 eV, from mu0=-0.1327323 eV, diff=2.7e-05 eV
  n=20: mu_n=-0.124205, E exact=-0.0335957 eV, from mu0=-0.0335948 eV, diff=8.6e-07 eV
l=2: J=0.029633, Y=-2.631096, J/Y=-0.011263 (no unit)
  principal arctan(J/Y)/pi = -0.003585
  zeros of J below x = 0, mu0 = -0.003585
  mu extrapolated from n=10,20 = -0.003585
  small-core estimate of mu0 = -0.008368
  nu^2(mu_n-mu0): n=10 0.01684, n=20 0.01691
  n=3: mu_n=-0.001828, E exact=-1.5099035 eV, from mu0=-1.5081372 eV, diff=1.8e-03 eV
  n=5: mu_n=-0.002924, E exact=-0.5435918 eV, from mu0=-0.5434482 eV, diff=1.4e-04 eV
  n=10: mu_n=-0.003417, E exact=-0.1359640 eV, from mu0=-0.1359594 eV, diff=4.6e-06 eV
  n=20: mu_n=-0.003543, E exact=-0.0340022 eV, from mu0=-0.0340020 eV, diff=1.4e-07 eV
a=5 a_Z, l=0: zeros of J below x = 1, mu0=-1.78185, extrapolated=-1.78185
a=5 a_Z, l=1: zeros of J below x = 0, mu0=-0.98424, extrapolated=-0.98424
finished without a failed check
```
